# Polar vortices in a relaxed Landau–Ginzburg–Poisson model of PbTiO3/SrTiO3

## Symmetry fixes where the vortices sit

Let a stack of PbTiO$_3$ and SrTiO$_3$ layers be periodic along $x$ (in plane) and $z$ (growth direction) and uniform along $y$, with polarisation $\mathbf P=(P_x,P_z)$. The energy below is unchanged by $\mathbf P\to-\mathbf P$, by the mirror $x\to-x$, which reverses $P_x$, and by the mirror $z\to-z$ in the midplane of a layer, which reverses $P_z$. Consider alternating up and down domains with a wall at $x=0$. Each mirror followed by $\mathbf P\to-\mathbf P$ is compatible with such a pattern. If the pattern has both combined symmetries, then

- $P_z$ is odd and $P_x$ even in $x$ about the wall;
- $P_x$ is odd and $P_z$ even in $z$ about each midplane.

Both components therefore vanish where a wall crosses a midplane. Near that point $P_x\simeq pz$ and $P_z\simeq rx$, with $z$ measured from the midplane. The Jacobian has determinant $-pr$. Along the wall, $P_x$ is periodic in $z$; if its only zeros are simple ones at the two midplanes, its slopes $p$ there are opposite. If $r$ keeps its sign, one zero has $pr<0$, a rotating field, and the other $pr>0$, a saddle. Each wall thus carries one vortex and one antivortex.

The depolarising field decides which layer holds the vortex. Let $P_z>0$ for $x>0$ in PbTiO$_3$. The top interface has positive bound charge at $x>0$ and negative at $x<0$, so the field there points along $-x$; at the bottom it points along $+x$. If $P_x$ follows the field, $p<0$ and $r>0$: the vortex is in PbTiO$_3$ and turns counterclockwise, with $x$ drawn to the right and $z$ upwards. The next wall turns clockwise.

## The energy

With angle brackets for the average over the stack,
$$F=\Big\langle f_L(\mathbf P,z)+\tfrac g2|\nabla\mathbf P|^2+\tfrac{\epsilon}{2}|\mathbf E|^2\Big\rangle,\qquad \nabla\!\cdot(\epsilon\mathbf E+\mathbf P)=0,$$
where $\mathbf E=-\nabla\varphi$, $\epsilon=\epsilon_0\epsilon_b$, and $\epsilon_b$ is the background permittivity not carried by $\mathbf P$. The mean field is zero (short circuit). This is a mean-field model without thermal fluctuations.

**Clamped PbTiO$_3$.** The substrate fixes the in-plane strains at $u$, while the normal stress $\sigma_z$ and the $xz$ shear stress relax to zero at each point. Let $A=Q_{11}P_x^2+Q_{12}P_z^2$ and $B=Q_{12}(P_x^2+P_z^2)$ be the spontaneous strains along $x$ and $y$. The elastic strains are $\delta_x=u-A=s_{11}\sigma_x+s_{12}\sigma_y$ and $\delta_y=u-B=s_{12}\sigma_x+s_{11}\sigma_y$. Solving for the stresses and inserting them in $W=\frac12(\sigma_x\delta_x+\sigma_y\delta_y)$ gives
$$W=\frac{s_{11}(\delta_x^2+\delta_y^2)-2s_{12}\delta_x\delta_y}{2(s_{11}^2-s_{12}^2)}.$$
The part linear in $u$ is $-u(A+B)/(s_{11}+s_{12})$, because $s_{11}-s_{12}$ cancels. The part without $u$ has the same form as $W$, with $A,B$ in place of $\delta_x,\delta_y$. Adding the stress-free coefficients $a_1,a_{11},a_{12}$ and dropping the constant in $u^2$,
$$a_x=a_1-\frac{u(Q_{11}+Q_{12})}{s_{11}+s_{12}},\qquad a_z=a_1-\frac{2uQ_{12}}{s_{11}+s_{12}},$$
$$b_{xx}=a_{11}+\frac{s_{11}(Q_{11}^2+Q_{12}^2)-2s_{12}Q_{11}Q_{12}}{2(s_{11}^2-s_{12}^2)},$$
$$b_{zz}=a_{11}+\frac{Q_{12}^2}{s_{11}+s_{12}},\qquad b_{xz}=a_{12}+\frac{Q_{12}(Q_{11}+Q_{12})}{s_{11}+s_{12}}.$$
Thus in PbTiO$_3$
$$f_L=a_xP_x^2+a_zP_z^2+b_{xx}P_x^4+b_{zz}P_z^4+b_{xz}P_x^2P_z^2+a_{111}(P_x^6+P_z^6)+a_{112}P_x^2P_z^2(P_x^2+P_z^2).$$
In SrTiO$_3$, $f_L=a(P_x^2+P_z^2)+b(P_x^4+P_z^4+P_x^2P_z^2)$ with $a>0$.

**The electric force.** Vary $\mathbf P$ and keep Gauss's law, so that $\epsilon\nabla\!\cdot\delta\mathbf E=-\nabla\!\cdot\delta\mathbf P$. Two integrations by parts, without boundary terms in a periodic cell, give
$$\delta\!\int\!\tfrac\epsilon2E^2=-\epsilon\!\int\!\nabla\varphi\cdot\delta\mathbf E=\epsilon\!\int\!\varphi\,\nabla\!\cdot\delta\mathbf E=-\!\int\!\varphi\,\nabla\!\cdot\delta\mathbf P=-\!\int\!\mathbf E\cdot\delta\mathbf P .$$
The gradient of $F$ with respect to the local polarisation is therefore
$$\mathbf H=\partial f_L/\partial\mathbf P-g\nabla^2\mathbf P-\mathbf E,$$
and a relaxed state has $\mathbf H=0$.

## The grid and its electrostatic error

Put $\mathbf P$ at the centres of square cells of side $h$ and $\varphi$ at their corners, with the interfaces on lines of corners. A derivative is a difference along one axis averaged over two neighbours along the other. For a wave $\mathbf k$, and apart from a common phase, it becomes multiplication by $i$ times a component of
$$\mathbf D=\frac2h\left(\sin\frac{k_xh}2\cos\frac{k_zh}2,\ \sin\frac{k_zh}2\cos\frac{k_xh}2\right).$$
Gauss's law then reads $\mathbf D\cdot(\epsilon\mathbf E_k+\mathbf P_k)=0$ with $\mathbf E_k$ parallel to $\mathbf D$. With $\mathbf n=\mathbf D/|\mathbf D|$,
$$\mathbf E_k=-\mathbf n(\mathbf n\cdot\mathbf P_k)/\epsilon .$$
Where $\mathbf D=0$ we set $\mathbf n=0$. This happens for the uniform mode, in accord with the short circuit, and for the checkerboard mode, which the grid's field cannot see but the gradient energy penalises.

The error can be found in closed form for a slab with $P_z=P_0\cos qx$ for $0<z<d$, $P_z=0$ for $d<z<2d$, and period $2d$. Averaging along $x$ multiplies the sheet charges $\pm P_0\cos qx$ by $\cos(qh/2)$. Let $\varphi_j$ be the potential amplitude on row $j$, $\delta^2\varphi_j=(\varphi_{j+1}-2\varphi_j+\varphi_{j-1})/h^2$ and $s=(2/h)\sin(qh/2)$. The $x$ part of the operator contains the double average $\varphi_j+\frac{h^2}4\delta^2\varphi_j$, and the $z$ part the factor $\cos^2(qh/2)$. Since $\cos^2(qh/2)-\sin^2(qh/2)=\cos qh$,
$$-\cos(qh)\,\delta^2\varphi_j+s^2\varphi_j=\rho_j/\epsilon,\qquad \rho_j=\pm\frac{P_0}{h}\cos\frac{qh}2\ \text{on the interfaces}.$$
Between the interfaces $\varphi\propto e^{\pm\kappa z}$ with $\sinh^2(\kappa h/2)=\sin^2(qh/2)/\cos qh$. Hence $\cosh^2(\kappa h/2)=\cos^2(qh/2)/\cos qh$, and the product of the roots gives $\sinh\kappa h=\tan qh$.

The potential is odd about each midplane, so inside the slab it is $\Phi\sinh[\kappa(z-d/2)]/\sinh(\kappa d/2)$. On the positive interface both neighbouring rows have the value $\Phi[\cosh\kappa h-\sinh\kappa h\coth(\kappa d/2)]$. In the equation there, the term with $\cosh\kappa h-1$ cancels $s^2\Phi$, leaving
$$\Phi=\frac{P_0h\cos(qh/2)\tanh(\kappa d/2)}{2\epsilon\cos(qh)\sinh\kappa h}=\frac{P_0h\tanh(\kappa d/2)}{4\epsilon\sin(qh/2)} .$$
The energy per interface area is half of charge times potential. Two interfaces, and the mean $\frac12$ of $\cos^2qx$, give $\frac12P_0\cos(qh/2)\Phi$:
$$U_h=\frac{P_0^2h}{8\epsilon}\cot\frac{qh}2\,\tanh\frac{\kappa d}2\ \longrightarrow\ U_0=\frac{P_0^2}{4\epsilon q}\tanh\frac{qd}2\quad(h\to0).$$
Expanding $\frac{qh}2\cot\frac{qh}2=1-\frac{q^2h^2}{12}+\dots$ and $\kappa=q(1+\frac{q^2h^2}6+\dots)$,
$$\frac{U_h}{U_0}-1\simeq-\frac{q^2h^2}{12}+\frac{q^2h^2}{6}\,\frac{qd}{\sinh qd}.$$
For $d=6$ nm, a lateral period of 7.2 nm and $h=0.30$ nm, $qh=0.262$ and $qd=5.24$. The terms are $-0.0057$ and $+0.0006$, an error of $-0.51\%$. Direct evaluation on the grid gives magnitudes of 0.509% at $h=0.30$ nm and 0.127% at 0.15 nm, relative to $U_0$. The expansion needs $qh\ll1$; for $qh>\pi/2$ the factor $\cos qh$ is negative and the potential alternates from row to row.

## The relaxation step

The gradient and field terms are quadratic in $\mathbf P$. For each wave their matrix is $\mathcal A=gK+\mathbf n\mathbf n^T/\epsilon$, where $K=(4/h^2)[\sin^2(k_xh/2)+\sin^2(k_zh/2)]$. Treat this stiff part implicitly and replace the Landau curvature by a constant $S$:
$$\mathbf P\leftarrow\mathbf P-\mathcal M^{-1}\mathbf H,\qquad \mathcal M=S+\mathcal A .$$
With $\alpha=S+gK$ and $\beta=1/\epsilon$, the inverse is
$$(\alpha+\beta\mathbf n\mathbf n^T)^{-1}=\frac1\alpha\Big(1-\frac{\beta}{\alpha+\beta}\mathbf n\mathbf n^T\Big).$$
Indeed, in the product the coefficient of $\mathbf n\mathbf n^T$ is $\frac1\alpha\big[\beta-\frac{\beta(\alpha+\beta)}{\alpha+\beta}\big]=0$. One step costs a few Fourier transforms and no linear solve.

**Descent.** Let $\mathbf d=-\mathcal M^{-1}\mathbf H$, so $\mathbf H=-\mathcal M\mathbf d$. Taylor's theorem, with the Landau curvature matrix $V''$ taken at some point of the step, gives
$$\Delta F=\langle\mathbf H\cdot\mathbf d\rangle+\tfrac12\langle\mathbf d\cdot(\mathcal A+V'')\mathbf d\rangle=-\big\langle\mathbf d\cdot\big(S-\tfrac12V''+\tfrac12\mathcal A\big)\mathbf d\big\rangle .$$
As $\mathcal A\ge0$, the energy cannot rise if $S$ is at least half the largest eigenvalue of $V''$ met along the step. This condition is sufficient, not necessary.

**Rate and stopping error.** Near a minimum the error is multiplied at each step by $1-\mathcal M^{-1}(\mathcal A+V'')$. For short waves $\mathcal A$ dominates both factors along its stiff directions, so refining the grid does not force a smaller step. With $S$ well above half the largest Landau curvature, slow convergence comes from soft modes. If $\mu$ is the lowest curvature of $F$ at the minimum, stopping at force $\mathbf H$ leaves, to leading order, an energy excess of at most $\langle H^2\rangle/(2\mu)$. A small force is thus a weak guarantee when $\mu$ is small, and a vanishing force alone does not exclude a saddle.

## Counting and classifying defects

Let $\theta$ be the angle of $\mathbf P$ in the $(P_x,P_z)$ plane. Go counterclockwise around the four cells that share a corner, reduce each change of $\theta$ to $[-\pi,\pi)$, and add:
$$w=\frac1{2\pi}\sum_{\text{4 edges}}[\Delta\theta].$$
For a linear field $\mathbf P=J(\mathbf r-\mathbf r_0)$ the four values are the corners of a parallelogram. A straight edge that misses the origin subtends less than $\pi$, so each reduced difference is the true one. Hence $w=\operatorname{sign}\det J$ if $\mathbf r_0$ lies inside the plaquette, and $w=0$ if it lies outside. For a curved field the count fails when the true angle changes by more than $\pi$ along an edge, that is, when the grid does not resolve the core. On a periodic grid every edge is traversed once in each direction, so the windings add to zero, provided that no difference equals $\pi$.

Winding $+1$ does not by itself mean a vortex: the source $\mathbf P\propto(x,z)$ has $w=+1$ too. Define
$$D=\partial_xP_x+\partial_zP_z,\qquad \omega=\partial_xP_z-\partial_zP_x,\qquad \gamma^2=(\partial_xP_x-\partial_zP_z)^2+(\partial_zP_x+\partial_xP_z)^2 .$$
In $D^2+\omega^2-\gamma^2$ the squares cancel and the cross terms leave $4(\partial_xP_x\,\partial_zP_z-\partial_zP_x\,\partial_xP_z)$. Therefore
$$4\det J=D^2+\omega^2-\gamma^2,\qquad \lambda_\pm=\tfrac12\big(D\pm\sqrt{\gamma^2-\omega^2}\big),$$
where $\lambda_\pm$ are the eigenvalues of $J$. The field lines wind around the zero when $\omega^2>\gamma^2$. We call a plaquette a vortex if $w=+1$, $\omega^2>\gamma^2$ and $\omega^2>D^2$; the last condition excludes spirals that are mainly sources or sinks. The sign of $\omega$ gives the sense of rotation, which $w$ does not. At the symmetric crossings $D=0$, $\omega=r-p$ and $\gamma^2=(r+p)^2$, so $pr<0$ satisfies all three conditions.

## Worked example

Both layers are 6.0 nm thick, about 15 lattice cells of 0.4 nm, at 300 K, with misfit $u=-1.0\%$ in PbTiO$_3$. The coefficients are rough typical values. After clamping, in units of $10^8$ SI:

- PbTiO$_3$: $a_x=-0.572$, $a_z=-2.663$, $b_{xx}=4.223$, $b_{zz}=0.499$, $b_{xz}=4.522$, $a_{111}=2.6$, $a_{112}=6.1$;
- SrTiO$_3$: $a=2.0$, $b=15.0$.

Here $g=1.0\times10^{-10}$ J m$^3$/C$^2$ and $\epsilon_b=10$, so the SrTiO$_3$ permittivity at small field is $\epsilon_b+1/(2a\epsilon_0)=292$. The start has $P_z$ varying as one sine period along $x$ in PbTiO$_3$, a small uniform $P_x$ there, and weak noise everywhere. It contains no closure pattern. Iteration with $S=3.0\times10^9$ J m/C$^2$ stops when no force component exceeds 0.001 MV/cm.

On the 0.30 nm grid the energies, measured from the unpolarised stack, are:

| Period (nm) | $F$ (MJ/m$^3$) |
|---|---|
| 4.8 | −10.73 |
| 6.0 | −14.07 |
| 7.2 | −15.71 |
| 8.4 | −16.33 |
| 9.6 | −16.32 |
| 12.0 | −15.25 |

A parabola through the points at 7.2, 8.4 and 9.6 nm has its minimum near 9 nm. The energies at 8.4 and 9.6 nm differ by only 0.01 MJ/m$^3$, less than the grid error found below, so the scan does not decide between them. The runs take 61 to 75 steps. At 8.4 nm the grid with $h=0.15$ nm takes 64 steps, as many as the coarse grid, and gives $-16.19$ MJ/m$^3$. The change of 0.15 MJ/m$^3$ is 0.9% of the energy. If the whole error scaled as $h^2$, a third of that change, 0.05 MJ/m$^3$, would remain. A grid with $h=0.075$ nm gives $-16.15$ MJ/m$^3$, an observed order of about 1.8, so the remainder is nearer 0.06 MJ/m$^3$; on that grid the 9.6 nm period lies 0.005 MJ/m$^3$ below the 8.4 nm one. Half the largest Landau curvature is $1.05\times10^9$ J m/C$^2$ over the initial and final fine-grid states, well below $S$. A quasi-Newton (L-BFGS) minimisation from a slightly disturbed copy of the coarse state ends 0.0002 MJ/m$^3$ lower. The coarse state is in fact a very shallow saddle made by the grid: its lowest curvature, $-3\times10^5$ J m/C$^2$, belongs to sliding the whole pattern along $x$, which costs nothing in a continuum. The next curvature is $+1.0\times10^8$ J m/C$^2$, so other small changes of $(P_x,P_z)$ with the period of the cell raise the energy. Longer waves are softer but still positive: $+3\times10^7$ J m/C$^2$ in a cell doubled along $x$, and only about $+1\times10^6$ J m/C$^2$ for sliding neighbouring PbTiO$_3$ layers against each other in a cell doubled along $z$. Stacking those layers in antiphase costs 0.17 MJ/m$^3$. This does not prove a global minimum.

The fine state has four defects. Vortices lie at $(x,z)=(4.2,3.0)$ nm, clockwise, and $(8.4,3.0)$ nm, counterclockwise; the latter wall is equivalent to $x=0$. Antivortices lie at $(4.2,9.0)$ and $(8.4,9.0)$ nm. These are the crossings required by symmetry, with the predicted senses. The mean $|\mathbf P|$ in a window about 1 nm wide is 34 µC/cm$^2$ around a vortex and 2.8 µC/cm$^2$ around an antivortex.

The largest $|\mathbf P|$ in PbTiO$_3$ is 71 µC/cm$^2$. A uniform clamped crystal without depolarising field would satisfy $a_z+2b_{zz}P^2+3a_{111}P^4=0$, hence $P^2=0.524$ C$^2$/m$^4$ and $P=72$ µC/cm$^2$. For a flat wall with $P_x=0$ and no field, multiply $gP_z''=\partial f_L/\partial P_z$ by $P_z'$ and integrate: $\frac g2P_z'^2=f_L(P_z)-f_L(P_s)$, where $P_s=0.724$ C/m$^2$ is the uniform value just found. With $f_L(P_s)=-0.884\times10^8$ J/m$^3$, the slope at the centre is $\sqrt{2|f_L(P_s)|/g}=1.33\times10^9$ C/m$^3$. The width, $2P_s$ over this slope, is 1.09 nm. It agrees within about 1% with the computed width, defined as twice the largest $|P_z|$ over the largest slope along the PbTiO$_3$ midplane: 1.09 nm at $h=0.15$ nm, rising to 1.10 nm on finer grids.

**Without the field.** At the same period on the coarse grid, the rms $P_x$ in PbTiO$_3$ is 18.1 µC/cm$^2$. With the electric term removed it falls to 0.00 µC/cm$^2$ from the same kind of start. In this model and at these parameters, the depolarising field sustains the rotation.

**The uniform limit.** Now forbid variation along $x$, and first hold $P_x=0$. Let $P_z=P+\eta$ in PbTiO$_3$ and $P-\eta$ in SrTiO$_3$. Gauss's law and zero mean field give $E=\mp\eta/\epsilon$ and field energy $\eta^2/(2\epsilon)$. Neglecting gradients and sixth-order terms, the quadratic energy is
$$\tfrac12\big[(a_z+a)(P^2+\eta^2)+2(a_z-a)P\eta+\eta^2/\epsilon\big].$$
Its minimum over $\eta$ is at $\eta/P=(a-a_z)/(1/\epsilon+a_z+a)=0.0415$. There remains $\frac12(-cP^2+b'P^4)$, with $c=0.857\times10^8$ and $b'=b_{zz}(1.0415)^4+b(0.9585)^4=13.2\times10^8$. The minimum $-c^2/(8b')=-0.69$ MJ/m$^3$ agrees with the relaxed value. A state uniform along $x$ with purely in-plane polarisation reaches $-0.54$ MJ/m$^3$. Both are saddles: with both components free, the polarisation tilts and the energy falls to $-0.92$ MJ/m$^3$. All three lie far above the vortex state.

## What the model leaves out

The largest correction found is elastic. The clamping rule relaxes strain point by point, although strains must derive from one continuous displacement. Solving the periodic elastic problem for the fixed fine-grid polarisation, with typical PbTiO$_3$ constants in both layers, raises the energy by 3.5 MJ/m$^3$, or 22% of the gain. The correction also depends on the period: on the coarse grid it falls from 3.8 MJ/m$^3$ at 7.2 nm to 2.4 MJ/m$^3$ at 12 nm. Adding it puts the 9.6 nm point about 0.4 MJ/m$^3$ below the 8.4 nm point. With a further point at 10.8 nm, a parabola through the corrected energies has its minimum near 10 nm, so the preferred period is uncertain by at least about 1 nm. Letting $\mathbf P$ readjust reduces the cost by about 0.9 MJ/m$^3$ at 8.4 nm on the coarse grid, to roughly 16% of the gain, and leaves the minimum near 10 nm.

An axial component $P_y$ was excluded. Linearising the three-component energy about the coarse state gives a lowest curvature of $+2.1\times10^8$ J m/C$^2$, so small $P_y$ decays here. A distant state with large $P_y$ is not excluded.

The potential varies by 0.52 V across the cell, about a sixth of a rough 3 eV gap, so the potential alone does not lift the valence band of one region to the conduction band of another; the band offset between the two materials is not included. The peak field is 2.1 MV/cm, but it is local and internal, not an applied field to be compared directly with device breakdown. The energy gain per vortex and 0.4 nm of depth is 2.0 eV, against $kT=0.026$ eV; it is measured from the unpolarised state and is not a barrier. Heating by 100 K changes $a_z$ by 14%. The wall spans less than three lattice cells, so the continuum description is marginal there however fine the grid.

Vortex arrays are known in real PbTiO$_3$/SrTiO$_3$ superlattices with layers of roughly ten or more cells, and the thicknesses here are in that range. Many such samples use scandate substrates with smaller misfit than the 1% taken here, which resembles a SrTiO$_3$ substrate. Superlattices grown on SrTiO$_3$ are reported to form three-dimensional polar bubbles (skyrmions), which a model uniform along $y$ and without $P_y$ cannot represent. Smaller compression makes $a_x$ more negative and favours in-plane polarisation, so these energies should not be carried over to them. Real films also break the assumption of pointwise strain relaxation, with the energy correction of up to 22% found above.
